# Shear coupling of a symmetric low-angle tilt boundary by dislocation glide: test program

```python
"""Result under test: when a symmetric low-angle tilt wall of edge dislocations
glides a distance h along its normal, the grain ahead translates tangentially by
d = beta*h, with beta = 2*tan(theta/2).
theta: tilt angle; b: Burgers length; D: dislocation spacing in the wall.
x is the boundary normal, y the tangent. The left grain is turned by +theta/2,
the right grain by -theta/2. Atomistic lengths are in Morse bond lengths and
energies in Morse well depths unless scaled by the lattice constant.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize, minimize_scalar

ALPHA = 5.0       # Morse stiffness times bond length
CUTOFF = 2.4      # interaction range in bond lengths


def coupling(theta):
    return 2 * np.tan(theta / 2)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def raw_morse(r):
    e = np.exp(-ALPHA * (r - 1))
    return e * e - 2 * e, -2 * ALPHA * (e * e - e)


V_CUT, DV_CUT = raw_morse(CUTOFF)


def pair_potential(r):
    """Morse energy and slope, shifted so that both vanish at the cutoff."""
    v, dv = raw_morse(r)
    inside = r < CUTOFF
    return (v - V_CUT - (r - CUTOFF) * DV_CUT) * inside, (dv - DV_CUT) * inside


# ---- lattice geometry: everything from lattice vectors, no coupling law ----
def lattice_geometry(rows):
    """Boundary period spans the given odd number of close-packed rows; b = 1."""
    height = rows * np.sqrt(3) / 2
    burgers = np.array([1.0, 0.0])
    v_left = np.array([0.5, height])
    v_right = np.array([-0.5, height])
    period = np.linalg.norm(v_left)
    theta = np.arccos(v_left @ v_right / period**2)
    slip = np.column_stack([burgers, v_left]) @ np.linalg.inv(
        np.column_stack([burgers, v_right]))
    deformation = rotation(theta / 2) @ slip @ rotation(theta / 2)
    return theta, period, slip, deformation


for rows in (7, 9, 15, 31):
    theta, period, slip, deformation = lattice_geometry(rows)
    assert abs(period - 1 / (2 * np.sin(theta / 2))) < 1e-9
    assert abs(slip[0, 1] - coupling(theta)) < 1e-9
    expected = np.array([[1.0, 0.0], [coupling(theta), 1.0]])
    assert np.allclose(deformation, expected, atol=1e-9)

# ---- stress of the wall: explicit sum against closed form (D = 1) ----
neighbours = np.arange(-200000, 200001, dtype=float)
wall_sums = []
for x in (0.3, 1.0):
    total = np.sum(x * (x**2 - neighbours**2) / (x**2 + neighbours**2)**2)
    closed = np.pi**2 * x / np.sinh(np.pi * x)**2
    assert abs(total - closed) < 3e-5    # truncated tail is about 2*x/200000
    wall_sums.append(total)

# ---- atomistic bicrystal ----
ii, jj = np.meshgrid(np.arange(-45, 46), np.arange(-45, 46))
lattice = np.column_stack([(ii + jj / 2).ravel(),
                           (jj * np.sqrt(3) / 2).ravel()])
radii = np.linalg.norm(lattice, axis=1)
shell_radii = radii[(radii > 0.1) & (radii < 4)]


def bulk_energy(a):
    return 0.5 * np.sum(pair_potential(a * shell_radii)[0])


A0 = minimize_scalar(bulk_energy, bounds=(0.9, 1.05), method="bounded",
                     options={"xatol": 1e-10}).x
E_BULK = bulk_energy(A0)
HALF_WIDTH = 15 * A0


def build_bicrystal(rows):
    theta, period, _, _ = lattice_geometry(rows)
    period *= A0
    p = A0 * lattice @ rotation(theta / 2).T
    keep = ((p[:, 0] < 1e-6) & (p[:, 0] > -18.3 * A0)
            & (p[:, 1] > -1e-6) & (p[:, 1] < period - 1e-6))
    p = p[keep]
    near = p[:, 0] > -0.35 * A0          # would overlap with its mirror image
    seam = p[near].copy()
    seam[:, 0] = 0.0
    left = p[~near]
    return theta, period, np.vstack([left, seam, left * np.array([-1.0, 1.0])])


def relax(pos, free, right, period):
    """Minimize energy; right clamp may move along x, so normal load is zero."""
    n = len(pos)
    i, j = np.triu_indices(n, 1)
    use = (np.abs(pos[i, 0] - pos[j, 0]) < 3.4) & (free[i] | free[j])
    i, j = i[use], j[use]

    def place(v):
        trial = pos.copy()
        trial[free] = v[:-1].reshape(-1, 2)
        trial[right, 0] += v[-1]
        return trial

    def pairs(trial):
        dx = trial[i, 0] - trial[j, 0]
        dy = trial[i, 1] - trial[j, 1]
        dy = dy - period * np.rint(dy / period)
        r = np.maximum(np.sqrt(dx * dx + dy * dy), 0.05)
        v, dv = pair_potential(r)
        return dx, dy, r, v, dv

    def energy_gradient(v):
        dx, dy, r, e, de = pairs(place(v))
        fx, fy = de * dx / r, de * dy / r
        gx = np.bincount(i, fx, n) - np.bincount(j, fx, n)
        gy = np.bincount(i, fy, n) - np.bincount(j, fy, n)
        grad = np.column_stack([gx, gy])[free].ravel()
        return e.sum(), np.append(grad, gx[right].sum())

    start = np.append(pos[free].ravel(), 0.0)
    best = minimize(energy_gradient, start, jac=True, method="L-BFGS-B",
                    options={"maxiter": 300, "gtol": 1e-4, "ftol": 1e-13,
                             "maxcor": 20})
    new = place(best.x)
    e = pairs(new)[3]
    atom_energy = 0.5 * (np.bincount(i, e, n) + np.bincount(j, e, n))
    weight = (atom_energy[free] - E_BULK)**2
    return new, np.sum(weight * new[free, 0]) / np.sum(weight)


def shear_bicrystal(rows, steps=40):
    theta, period, pos = build_bicrystal(rows)
    free = np.abs(pos[:, 0]) < HALF_WIDTH
    right = pos[:, 0] >= HALF_WIDTH
    pos, position = relax(pos, free, right, period)
    shifts, places = [0.0], [position]
    step = 0.25 * theta * A0             # load increment; times steps, the total shift
    for _ in range(steps):
        pos = pos.copy()
        ramp = (pos[free, 0] + HALF_WIDTH) / (2 * HALF_WIDTH)
        pos[free, 1] += step * ramp
        pos[right, 1] += step
        pos, position = relax(pos, free, right, period)
        shifts.append(shifts[-1] + step)
        places.append(position)
    shifts, places = np.array(shifts) / A0, np.array(places) / A0
    moving = places - places[0] > 1.5    # leave out the first elastic loading
    travel = places[-1] - places[0]
    assert travel > 4 and moving.sum() > 10, (rows, travel)
    ratio = 1 / np.polyfit(shifts[moving], places[moving], 1)[0]
    return theta, len(pos), travel, shifts[-1], ratio


print("ATOMISTIC TEST (2D triangular lattice, Morse pairs)")
for rows in (7, 9):
    theta, atoms, travel, shift, ratio = shear_bicrystal(rows)
    print(f"tilt angle = {np.degrees(theta):.2f} degree, atoms = {atoms}")
    print(f"  imposed translation = {shift:.3f} lattice constants")
    print(f"  boundary migration = {travel:.2f} lattice constants")
    print(f"  measured ratio = {ratio:.4f} (dimensionless)")
    print(f"  2 tan(theta/2) = {coupling(theta):.4f} (dimensionless)")
    # lattice-periodic stick-slip over a few periods leaves a few percent
    assert abs(ratio / coupling(theta) - 1) < 0.08, (rows, ratio)

print("WALL STRESS SUM times D (dimensionless)")
print(f"  at x = 0.3 D: {wall_sums[0]:.4f}; at x = D: {wall_sums[1]:.4f}")

# ---- worked example: rough typical values for a ruthenium liner ----
tilt = np.radians(5.0)
burgers_nm = 0.27
migration_nm = 5.0
column_width_nm = 20.0
column_height_nm = 10.0
shear_modulus_mpa = 190e3
poisson = 0.25
shear_stress_mpa = 500.0
temperature_k = 673.0
anneal_s = 60.0
bulk_barrier_ev, core_barrier_ev = 4.0, 2.0
diffusion_prefactor = 1e13               # nm^2/s

beta = coupling(tilt)
spacing_nm = burgers_nm / (2 * np.sin(tilt / 2))
translation_nm = beta * migration_nm
path_nm = migration_nm / np.cos(tilt / 2)
drift_nm = migration_nm * np.tan(tilt / 2)

print("RUTHENIUM LINER EXAMPLE, rough inputs")
print(f"tilt angle = {np.degrees(tilt):.1f} degree")
print(f"Burgers length = {burgers_nm:.2f} nm")
print(f"normal migration = {migration_nm:.1f} nm")
print(f"column width = {column_width_nm:.0f} nm")
print(f"column height = {column_height_nm:.0f} nm")
print(f"shear modulus = {shear_modulus_mpa:.0f} MPa")
print(f"Poisson ratio = {poisson:.2f} (dimensionless)")
print(f"shear stress = {shear_stress_mpa:.0f} MPa")
print(f"temperature = {temperature_k:.0f} K, anneal = {anneal_s:.0f} s")
print(f"bulk diffusion barrier = {bulk_barrier_ev:.1f} eV")
print(f"core diffusion barrier = {core_barrier_ev:.1f} eV")
print(f"diffusion prefactor = {diffusion_prefactor:.0e} nm^2/s")
print("RESULTS for a freely translating bicrystal")
print(f"dislocation spacing = {spacing_nm:.3f} nm")
print(f"spacing / Burgers length = {spacing_nm / burgers_nm:.2f}")
print(f"coupling ratio = {beta:.5f} (dimensionless)")
print(f"tilt angle in radians = {tilt:.5f} rad")
print(f"relative excess of ratio over angle = {100*(beta/tilt-1):.3f} percent")
print(f"glide path in each lattice = {path_nm:.4f} nm")
print(f"tangential drift in each lattice = {drift_nm:.4f} nm")
print(f"grain translation = {translation_nm:.4f} nm"
      f" = {10 * translation_nm:.3f} angstrom")

# ---- sizes of neglected effects ----
elastic_nm = shear_stress_mpa / shear_modulus_mpa * column_width_nm
back_stress = shear_modulus_mpa * translation_nm / column_width_nm
locked_nm = shear_stress_mpa * column_width_nm / (shear_modulus_mpa * beta)
plane_ratio = np.sqrt(3) / 2             # prism-plane repeat distance over b
# The atomic gaps alternate between b/(2*sqrt(3)) and b/sqrt(3); the wider gap
# would give about 4000 MPa, so the value below is not a reliable estimate.
peierls = (2 * shear_modulus_mpa / (1 - poisson)
           * np.exp(-2 * np.pi * plane_ratio / (1 - poisson)))
kt_ev = constants.k * temperature_k / constants.e


def diffusion_length(barrier):
    return np.sqrt(diffusion_prefactor * np.exp(-barrier / kt_ev) * anneal_s)


wall_stress = (shear_modulus_mpa * burgers_nm * wall_sums[1]
               / (2 * np.pi * (1 - poisson) * spacing_nm))
print("NEGLECTED EFFECTS, order of magnitude")
print(f"elastic shear displacement of one column = {elastic_nm:.4f} nm")
print(f"back stress if only the far-side neighbour holds = {back_stress:.0f} MPa")
print(f"migration at which the far-side neighbour alone stops it = {locked_nm:.3f} nm"
      f" = {10 * locked_nm:.2f} angstrom")
print(f"Peierls formula with plane repeat distance (unreliable) = {peierls:.0f} MPa")
print(f"shear stress one spacing from an endless wall = {wall_stress:.0f} MPa")
print(f"thermal energy = {kt_ev:.4f} eV")
print(f"bulk diffusion length = {diffusion_length(bulk_barrier_ev):.1e} nm")
print(f"core diffusion length = {diffusion_length(core_barrier_ev):.2f} nm")
print("tests ok")
```

Output:

```
ATOMISTIC TEST (2D triangular lattice, Morse pairs)
tilt angle = 9.43 degree, atoms = 255
  imposed translation = 1.646 lattice constants
  boundary migration = 9.07 lattice constants
  measured ratio = 0.1656 (dimensionless)
  2 tan(theta/2) = 0.1650 (dimensionless)
tilt angle = 7.34 degree, atoms = 328
  imposed translation = 1.281 lattice constants
  boundary migration = 9.08 lattice constants
  measured ratio = 0.1292 (dimensionless)
  2 tan(theta/2) = 0.1283 (dimensionless)
WALL STRESS SUM times D (dimensionless)
  at x = 0.3 D: 2.4997; at x = D: 0.0740
RUTHENIUM LINER EXAMPLE, rough inputs
tilt angle = 5.0 degree
Burgers length = 0.27 nm
normal migration = 5.0 nm
column width = 20 nm
column height = 10 nm
shear modulus = 190000 MPa
Poisson ratio = 0.25 (dimensionless)
shear stress = 500 MPa
temperature = 673 K, anneal = 60 s
bulk diffusion barrier = 4.0 eV
core diffusion barrier = 2.0 eV
diffusion prefactor = 1e+13 nm^2/s
RESULTS for a freely translating bicrystal
dislocation spacing = 3.095 nm
spacing / Burgers length = 11.46
coupling ratio = 0.08732 (dimensionless)
tilt angle in radians = 0.08727 rad
relative excess of ratio over angle = 0.064 percent
glide path in each lattice = 5.0048 nm
tangential drift in each lattice = 0.2183 nm
grain translation = 0.4366 nm = 4.366 angstrom
NEGLECTED EFFECTS, order of magnitude
elastic shear displacement of one column = 0.0526 nm
back stress if only the far-side neighbour holds = 4148 MPa
migration at which the far-side neighbour alone stops it = 0.603 nm = 6.03 angstrom
Peierls formula with plane repeat distance (unreliable) = 358 MPa
shear stress one spacing from an endless wall = 260 MPa
thermal energy = 0.0580 eV
bulk diffusion length = 2.6e-08 nm
core diffusion length = 0.80 nm
tests ok
```
